**Ramp-switching voltage of a memoryless cell: numerical tests and an HfO₂ example**

For a mean switching time \(\tau=\tau_0e^{-V/V_0}\) and a ramp \(V=rt\), the most probable switching voltage is \(V^*=V_0\ln(r\tau_0/V_0)\) when \(r\tau_0>V_0\), and zero otherwise. Here \(V_0\) is the voltage scale, \(\tau_0\) the extrapolated zero-voltage time and \(r\) the ramp rate. The program integrates the survival law numerically and asserts the peak position at five ramp rates, the slow-ramp endpoint, the median, mean and width, and the deterministic accumulation voltage. A random simulation of one million cells is compared with the same distribution. Further assertions cover the independence of the peak from the rate law far below it, the slope formula for a general rate, and the unchanged slope under cycle-to-cycle spread of \(\tau_0\) at fixed \(V_0\). For \(V_0=40\) mV and \(\tau_0=10^5\) s, the output gives \(V^*=0.589\) V at 1 V/s and a slope of 92.1 mV per decade. It also sizes neglected effects: the peak moves by −215 mV at 358 K for an assumed attempt time of \(10^{-13}\) s, by −47 mV through heating of an ohmic 100 kΩ cell at 1 V/s, and by −12 mV through a 50 mV cycle spread.

## Check in Python

```python
# Result under test: a memoryless cell with mean switching time
#   tau(V) = tau0*exp(-V/V0), ramped as V = r*t from zero, has its most
#   probable switching voltage at Vstar = V0*ln(r*tau0/V0) if r*tau0 > V0,
#   and at V = 0 otherwise. Hence dVstar/dln(r) = V0.
# Symbols: V0 voltage scale (V), tau0 extrapolated zero-voltage time (s),
#   r ramp rate (V/s), a = V0/(r*tau0), k(V) = 1/tau(V) switching rate (1/s).
# Example: SET of a filamentary HfO2 cell, rough typical parameters.
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import exp1

V0, tau0, r_main, T_room = 0.040, 1.0e5, 1.0, 300.0
grid = np.linspace(0.0, 1.6, 40001)


def peak(x, y):
    """Position of the maximum, refined by a parabola; endpoints allowed."""
    i = int(np.argmax(y))
    if i == 0 or i == len(x) - 1:
        return x[i]
    left, mid, right = y[i - 1:i + 2]
    return x[i] + 0.5 * (x[1] - x[0]) * (left - right) / (left - 2 * mid + right)


def ramp(rate_function, r):
    """Integrate the survival law numerically for any rate k(V)."""
    k = rate_function(grid)
    hazard = cumulative_trapezoid(k, grid, initial=0.0) / r
    density = k / r * np.exp(-hazard)
    return peak(grid, np.log(k) - hazard), hazard, density


def moments(x, density):
    norm = trapezoid(density, x)
    mean = trapezoid(x * density, x) / norm
    return mean, np.sqrt(trapezoid((x - mean) ** 2 * density, x) / norm)


def rate(V):
    return np.exp(V / V0) / tau0


def vstar(r, scale=V0, prefactor=tau0):
    return scale * np.log(r * prefactor / scale)


print(f"V0 = {V0*1e3:.1f} mV, tau0 = {tau0:.1e} s, T = {T_room:.0f} K")
print(f"crossover ramp rate V0/tau0 = {V0/tau0:.2e} V/s")

# Peak position from numerical integration at several ramp rates
rates = np.array([1e-1, 1e0, 1e1, 1e3, 1e5])
modes = np.array([ramp(rate, r)[0] for r in rates])
for r, mode in zip(rates, modes):
    assert abs(mode - vstar(r)) < 1e-6
    print(f"r = {r:.0e} V/s: V* formula {vstar(r):.4f} V, numerical {mode:.4f} V")
slope = np.polyfit(np.log10(rates), modes, 1)[0]
assert abs(slope - V0 * np.log(10)) < 1e-6
print(f"slope of numerical peaks = {slope*1e3:.2f} mV per decade")

# Below the crossover rate the maximum sits at the start of the ramp
r_slow = 0.5 * V0 / tau0
slow_mode, _, slow_density = ramp(rate, r_slow)
assert slow_mode == 0.0
print(f"r = {r_slow:.1e} V/s: numerical peak at {slow_mode:.4f} V")

# Shape of the distribution, in the main case and for a slow ramp
mode, hazard, density = ramp(rate, r_main)
a = V0 / (r_main * tau0)
mean, width = moments(grid, density)
slow_mean, _ = moments(grid, slow_density)
a_slow = V0 / (r_slow * tau0)
assert abs(mean - V0 * np.exp(a) * exp1(a)) < 1e-6
assert abs(slow_mean - V0 * np.exp(a_slow) * exp1(a_slow)) < 1e-6
assert abs(mean - (vstar(r_main) - np.euler_gamma * V0)) < 1e-5
assert abs(width - np.pi * V0 / np.sqrt(6)) < 1e-5
median = np.interp(np.log(2), hazard, grid)
assert abs(median - V0 * np.log(1 + np.log(2) / a)) < 1e-6
accumulated = np.interp(1.0, hazard, grid)
assert abs(accumulated - V0 * np.log(1 + 1 / a)) < 1e-6
survival_at_peak = np.exp(-np.interp(mode, grid, hazard))
assert abs(survival_at_peak - np.exp(a - 1)) < 1e-5
print(f"main ramp r = {r_main:.1f} V/s, a = {a:.2e}")
print(f"mean = {mean:.4f} V, median = {median:.4f} V")
print(f"standard deviation = {width*1e3:.2f} mV")
print(f"survival at peak = {survival_at_peak:.4f}")
print(f"deterministic accumulation voltage = {accumulated:.4f} V")
print(f"tau(V*) = {1e3/rate(mode):.2f} ms, ramp time to V* = {mode/r_main:.4f} s")

# Random switching, one short time step after another
rng = np.random.default_rng(7)
cells, step = 1_000_000, V0 / 500
centres = np.arange(0.5 * step, vstar(r_main) + 6 * V0, step)
alive, events = cells, np.zeros(len(centres))
for i, V in enumerate(centres):
    switched = rng.binomial(alive, min(1.0, rate(V) * step / r_main))
    events[i] = switched
    alive -= switched
assert alive == 0
mc_mean = np.sum(events * centres) / cells
mc_width = np.sqrt(np.sum(events * (centres - mc_mean) ** 2) / cells)
mc_survival = np.sum(events[centres > vstar(r_main)]) / cells
bins = len(events) // 50
counts = events[:50 * bins].reshape(bins, 50).sum(axis=1)
mc_mode = centres[:50 * bins].reshape(bins, 50).mean(axis=1)[np.argmax(counts)]
assert abs(mc_mean - mean) < 0.01 * V0
assert abs(mc_width - width) < 0.01 * V0
assert abs(mc_survival - np.exp(-1)) < 0.004
assert abs(mc_mode - vstar(r_main)) < 0.3 * V0  # bin width and counting noise
print(f"random ensemble: {cells} cells, bin width {50*step*1e3:.1f} mV")
print(f"  mean {mc_mean:.4f} V, standard deviation {mc_width*1e3:.2f} mV")
print(f"  highest bin at {mc_mode:.3f} V, survival at V* {mc_survival:.4f}")

# The peak does not depend on the rate law far below it
V_cut = 0.30
cut_mode = ramp(lambda V: np.where(V < V_cut, 1e-6, 1.0) * rate(V), r_main)[0]
assert abs(cut_mode - mode) < 1e-6
early = 1 - np.exp(-np.interp(V_cut, grid, hazard))
print(f"rate cut by 1e6 below {V_cut:.2f} V: peak {cut_mode:.4f} V")
print(f"probability of switching below {V_cut:.2f} V = {early:.2e}")

# Thermally activated barrier that reproduces V0 and tau0 at room temperature
attempt_time = 1.0e-13
kT_room = boltzmann * T_room / charge
barrier = kT_room * np.log(tau0 / attempt_time)
lever = kT_room / V0


def log_thermal_rate(V, T):
    return -np.log(attempt_time) - (barrier - lever * V) * charge / (boltzmann * T)


T_hot = 358.0
hot_mode = ramp(lambda V: np.exp(log_thermal_rate(V, T_hot)), r_main)[0]
V0_hot = V0 * T_hot / T_room
tau0_hot = attempt_time * np.exp(barrier * charge / (boltzmann * T_hot))
assert abs(hot_mode - vstar(r_main, V0_hot, tau0_hot)) < 1e-6
print(f"attempt time {attempt_time:.0e} s, barrier {barrier:.3f} eV, lever {lever:.3f}")
print(f"at {T_hot:.0f} K: V0 = {V0_hot*1e3:.2f} mV, tau0 = {tau0_hot:.2e} s")
print(f"at {T_hot:.0f} K: V* = {hot_mode:.4f} V, shift {1e3*(hot_mode-mode):.1f} mV")

# Joule heating before switching, with rough cell values
R_cell, R_thermal = 1.0e5, 5.0e6
print(f"cell {R_cell/1e3:.0f} kohm, thermal resistance {R_thermal/1e6:.1f} K/uW")


def log_heated_rate(V):
    return log_thermal_rate(V, T_room + R_thermal * V ** 2 / R_cell)


def heated_mode(r):
    return ramp(lambda V: np.exp(log_heated_rate(V)), r)[0]


for r in (r_main, 1e5):
    V = heated_mode(r)
    assert V < vstar(r)
    measured = (heated_mode(1.1 * r) - heated_mode(r / 1.1)) / (2 * np.log(1.1))
    h = 1e-3
    low, mid, high = (log_heated_rate(V + d) for d in (-h, 0.0, h))
    first, second = (high - low) / (2 * h), (high - 2 * mid + low) / h ** 2
    assert abs(measured * (first - second / first) - 1) < 2e-3
    print(f"heated, r = {r:.0e} V/s: V* = {V:.4f} V, "
          f"shift {1e3*(V-vstar(r)):.1f} mV")
    print(f"  temperature rise {R_thermal*V**2/R_cell:.1f} K, "
          f"slope {measured*np.log(10)*1e3:.2f} mV/decade")

# Cycle-to-cycle spread of tau0, expressed as a Gaussian voltage shift
sigma = 0.050
shifts = np.linspace(-5 * sigma, 5 * sigma, 241)
weights = np.exp(-0.5 * (shifts / sigma) ** 2)
weights /= weights.sum()
coarse = np.linspace(0.0, 1.4, 4001)


def mixed_density(r):
    total = np.zeros_like(coarse)
    for shift, weight in zip(shifts, weights):
        b = V0 / (r * tau0) * np.exp(-shift / V0)
        growth = np.exp(coarse / V0)
        total += weight * b / V0 * growth * np.exp(-b * (growth - 1))
    return total


mixed = mixed_density(r_main)
mixed_mode = peak(coarse, mixed)
mixed_width = moments(coarse, mixed)[1]
mixed_slope = (peak(coarse, mixed_density(1e3 * r_main)) - mixed_mode) / 3
assert abs(mixed_slope - V0 * np.log(10)) < 1e-4
assert abs(mixed_width - np.hypot(width, sigma)) < 2e-4
print(f"cycle spread {sigma*1e3:.0f} mV: peak {mixed_mode:.4f} V, "
      f"shift {1e3*(mixed_mode-mode):.1f} mV")
print(f"  total standard deviation {mixed_width*1e3:.2f} mV, "
      f"slope {mixed_slope*1e3:.2f} mV/decade")
print(f"  V0 inferred from width = {np.sqrt(6)*mixed_width/np.pi*1e3:.2f} mV")

# Smaller circuit and material effects
R_series, capacitance, film_nm, breakdown = 1.0e3, 1.0e-12, 5.0, 5.0
print(f"series {R_series/1e3:.0f} kohm: extra source voltage "
      f"{1e3*mode*R_series/R_cell:.2f} mV")
print(f"RC lag at 1e5 V/s, {capacitance*1e12:.0f} pF: "
      f"{1e5*R_series*capacitance*1e3:.2f} mV")
print(f"backward/forward hop ratio at V* = {np.exp(-2*mode/V0):.1e}")
for r in (r_main, 1e5):
    print(f"average film field, {film_nm:.0f} nm, r = {r:.0e} V/s: "
          f"{vstar(r)/film_nm*10:.2f} MV/cm")
print(f"rough breakdown field taken = {breakdown:.0f} MV/cm")
assert vstar(1e5) / film_nm * 10 < breakdown

print("finished without a failed check")
```

Output:

```
V0 = 40.0 mV, tau0 = 1.0e+05 s, T = 300 K
crossover ramp rate V0/tau0 = 4.00e-07 V/s
r = 1e-01 V/s: V* formula 0.4972 V, numerical 0.4972 V
r = 1e+00 V/s: V* formula 0.5893 V, numerical 0.5893 V
r = 1e+01 V/s: V* formula 0.6814 V, numerical 0.6814 V
r = 1e+03 V/s: V* formula 0.8656 V, numerical 0.8656 V
r = 1e+05 V/s: V* formula 1.0498 V, numerical 1.0498 V
slope of numerical peaks = 92.10 mV per decade
r = 2.0e-07 V/s: numerical peak at 0.0000 V
main ramp r = 1.0 V/s, a = 4.00e-07
mean = 0.5662 V, median = 0.5746 V
standard deviation = 51.30 mV
survival at peak = 0.3679
deterministic accumulation voltage = 0.5893 V
tau(V*) = 40.00 ms, ramp time to V* = 0.5893 s
random ensemble: 1000000 cells, bin width 4.0 mV
  mean 0.5661 V, standard deviation 51.21 mV
  highest bin at 0.586 V, survival at V* 0.3670
rate cut by 1e6 below 0.30 V: peak 0.5893 V
probability of switching below 0.30 V = 7.23e-04
attempt time 1e-13 s, barrier 1.071 eV, lever 0.646
at 358 K: V0 = 47.73 mV, tau0 = 1.21e+02 s
at 358 K: V* = 0.3742 V, shift -215.0 mV
cell 100 kohm, thermal resistance 5.0 K/uW
heated, r = 1e+00 V/s: V* = 0.5423 V, shift -47.0 mV
  temperature rise 14.7 K, slope 80.90 mV/decade
heated, r = 1e+05 V/s: V* = 0.9583 V, shift -91.5 mV
  temperature rise 45.9 K, slope 87.66 mV/decade
cycle spread 50 mV: peak 0.5772 V, shift -12.0 mV
  total standard deviation 71.63 mV, slope 92.10 mV/decade
  V0 inferred from width = 55.85 mV
series 1 kohm: extra source voltage 5.89 mV
RC lag at 1e5 V/s, 1 pF: 0.10 mV
backward/forward hop ratio at V* = 1.6e-13
average film field, 5 nm, r = 1e+00 V/s: 1.18 MV/cm
average film field, 5 nm, r = 1e+05 V/s: 2.10 MV/cm
rough breakdown field taken = 5 MV/cm
finished without a failed check
```
